# Normal strain of a biaxially strained cubic (111) epilayer, part 2

A GaAs film with a (111) surface lies coherently on a thick, relaxed buffer of dilute InGaAs. It is stretched equally in all in-plane directions by $\epsilon_\parallel=0.20\,\%$, and its surface is free of traction. The quantity sought is $r=\epsilon_\perp/\epsilon_\parallel$, with $\epsilon_\perp$ the strain along the normal. Strain is measured from the relaxed film, and tension is positive.

The stiffnesses are $C_{11}=120$, $C_{12}=54$ and $C_{44}=60$ GPa, with $K=C_{11}+2C_{12}=228$ GPa and $A=C_{11}-C_{12}-2C_{44}=-54$ GPa. Primes mark surface axes, $\mathbf x'$ along $[11\bar2]$ and $\mathbf z'$ along [111]: $C'_{13}=36$, $C'_{33}=156$, $C'_{15}=12.73$ and $C'_{55}=42$ GPa.

Rotating the stiffness tensor and matching the lattices in cube axes gave the same $r$. The matching argument writes the displacement gradient $H$ with the unit normal $\mathbf n$ and a vector $\mathbf b$:

$$H_{kl}=\epsilon_\parallel\delta_{kl}+b_kn_l.$$

$$\Gamma\mathbf b=-K\epsilon_\parallel\mathbf n,\qquad \Gamma_{ik}=\sum_{jl}C_{ijkl}n_jn_l.$$

$$\Gamma_{ik}=C_{44}\delta_{ik}+(C_{12}+C_{44})n_in_k+A\,n_i^2\,\delta_{ik}.$$

For (111) this gives

$$r=1-\frac K{C'_{33}}=1-\frac{3K}{K+4C_{44}}=-\frac{2(K-2C_{44})}{K+4C_{44}},$$

or $-0.4615$. The film thins by 0.092 %; a (001) film, with ratio $-0.90$, thins by 0.18 %. A 5 % error in $C_{44}$ shifts the (111) ratio by 8 %.

In cube axes the edges share one stretch $d$ and the angles one shear $g$:

$$d=\frac{2\epsilon_\parallel+\epsilon_\perp}3,\qquad g=\frac{2(\epsilon_\perp-\epsilon_\parallel)}3.$$

The in-plane stress is $M\epsilon_\parallel=0.351$ GPa, with $M=175.4$ GPa.

The film is 80 nm thick, with lattice parameter 0.565 nm. At wavelength $\lambda=0.154$ nm the 333 peaks of buffer and film lie at Bragg angles $\theta=44.970^\circ$ and $45.138^\circ$. With $d_f$ and $d_s$ the (111) spacings of film and buffer, $m=d_f/d_s-1=-0.2917\,\%$, and

$$\epsilon_\parallel=\frac{m}{r-1-m}.$$

This returns 0.200 %; the (001) ratio, wrongly used on the same peaks, returns 0.154 %, 23 % too low.

**Why the two surfaces differ.** This form can be read as two steps. First the film is dilated equally in all directions until it fits the substrate, which costs a tension $K\epsilon_\parallel$ on every plane. Then the tension on the free surface is released by a contraction along the normal, resisted by the stiffness for stretching along that direction. The first step is the same for every surface. For (001) the normal is again an eigenvector, with eigenvalue $C_{44}+C_{12}+C_{44}+A=C_{11}$, and the ratio is $1-K/C_{11}=-2C_{12}/C_{11}$.

The contrast in the opening numbers therefore comes from the second step. Since $C'_{33}=C_{11}-2A/3$ and $A$ is negative, the crystal is stiffer along [111], 156 GPa against 120 GPa, and contracts less. For $A=0$ the two ratios coincide. The error of the misread strain also follows: to leading order in the strain the peak separation is proportional to $1-r=K/C'_{33}$, so the wrong ratio multiplies the result by $120/156=0.77$.

**What each derivation assumes.** Both use Hooke's law, small uniform strain, cubic symmetry and a surface free of traction. They differ in what they demand of the interface and the normal.

The rotation uses a particular set of axes, and the simple sums depend on the equal components of [111]. In return it allows the two in-plane strains to differ, and shows that $r$ then applies to their mean while a shear appears. It also supplies the in-plane stress from the same set of stiffnesses.

The matching argument, as written here, takes equal in-plane strains from the start, because it writes the misfit as a dilation. Unequal strains can be matched in the same way, but the right-hand side is then no longer simply $-K\epsilon_\parallel\mathbf n$. The argument as written also relies on a dilation producing equal stress on all planes, which cubic symmetry guarantees. In return the normal is arbitrary. For a general direction $\mathbf b$ is not parallel to $\mathbf n$, and the film shears even under equal biaxial strain.

**A miscut surface.** That freedom is useful when the surface is cut at an angle $\alpha$ from (111). Let $\mathbf m$ be the unit vector along [111] and $\mathbf n=\mathbf m\cos\alpha+\mathbf x'\sin\alpha$, with $\mathbf x'$ along $[11\bar2]$. A lattice plane $\mathbf m\cdot\mathbf X=$ const becomes, to first order in $H$, the plane $(\mathbf m-H^T\mathbf m)\cdot\mathbf x=$ const. The spacing therefore changes by the fraction $\mathbf m\cdot H\mathbf m$, and the planes tilt by the component of $H^T\mathbf m$ perpendicular to $\mathbf m$. With $H^T\mathbf m=\epsilon_\parallel\mathbf m+(\mathbf b\cdot\mathbf m)\mathbf n$, the tilt relative to the substrate planes has the size

$$|\mathbf b\cdot\mathbf m|\sin\alpha\approx(1-r)\,\epsilon_\parallel\sin\alpha.$$

For $\alpha=2^\circ$ this is $1.4615\times0.002\times0.0349=1.02\times10^{-4}$ rad, or $0.0058^\circ$. Solving the three linear equations $\Gamma\mathbf b=-K\epsilon_\parallel\mathbf n$ for this normal gives an apparent ratio $\mathbf m\cdot H\mathbf m/\epsilon_\parallel=-0.4594$ in place of $-0.4615$. The change is of second order in $\alpha$: a term linear in the small in-plane part of $\mathbf n$ would single out a direction in the (111) plane, which the threefold axis forbids.

**Third-order elasticity.** At finite strain the energy has cubic terms. Let $\eta_1,\dots,\eta_6$ be the Lagrangian strains in cube axes, with engineering shears. The cubic energy per relaxed volume is

$$\begin{aligned}u_3={}&\tfrac16C_{111}\sum_i\eta_i^3+\tfrac12C_{112}\sum_{i\ne j}\eta_i^2\eta_j+C_{123}\eta_1\eta_2\eta_3\\&+\tfrac12C_{144}(\eta_1\eta_4^2+\eta_2\eta_5^2+\eta_3\eta_6^2)+C_{456}\eta_4\eta_5\eta_6\\&+\tfrac12C_{155}[\eta_1(\eta_5^2+\eta_6^2)+\eta_2(\eta_4^2+\eta_6^2)+\eta_3(\eta_4^2+\eta_5^2)],\end{aligned}$$

with $i,j$ from 1 to 3. For a (111) film the first three strains equal $d$ and the last three equal $g$, where $d$ and $g$ are formed as in the linear case but from $\epsilon+\epsilon^2/2$ in place of each $\epsilon$. Counting terms and adding the quadratic energy,

$$\begin{aligned}u={}&\tfrac32Kd^2+\tfrac32C_{44}g^2+(\tfrac12C_{111}+3C_{112}+C_{123})d^3\\&+(\tfrac32C_{144}+3C_{155})dg^2+C_{456}g^3.\end{aligned}$$

The free surface requires $\partial u/\partial\epsilon_\perp=0$ at fixed $\epsilon_\parallel$. With the rough values $C_{111}=-620$, $C_{112}=-390$, $C_{123}=-60$, $C_{144}=10$, $C_{155}=-270$ and $C_{456}=-40$ GPa, the root at 0.20 % gives $r=-0.4596$, a change of 0.4 %. For a compression of the same size the shift reverses, and $r=-0.4635$.

**The piezoelectric field.** GaAs lacks inversion symmetry, and strain along [111] polarizes it. The piezoelectric tensor $e_{ijk}$ equals $e_{14}$ when its three indices differ and is zero otherwise. The dilation part of the strain gives no polarization, since it needs $j=k$. The part along $n_jn_k$ gives, along the normal,

$$P=\frac{6e_{14}}{3\sqrt3}(\epsilon_\perp-\epsilon_\parallel)=\frac{2e_{14}}{\sqrt3}(r-1)\epsilon_\parallel.$$

With $e_{14}=-0.16$ C/m² its size is 0.054 µC/cm². With no free charge in the film or on its surfaces, and no applied field, the electric displacement along the normal is zero, and the field is $E=-P/\kappa$, where $\kappa$ is the permittivity, 13 times that of vacuum. The field pulls on the lattice and adds $-e'_{33}E$ to $\sigma_{33}$, with $e'_{33}=2e_{14}/\sqrt3$. Since $P=e'_{33}(\epsilon_\perp-\epsilon_\parallel)$, the condition $\sigma_{33}=0$ becomes

$$2C'_{13}\epsilon_\parallel+C'_{33}\epsilon_\perp+\frac{e'^{\,2}_{33}}\kappa(\epsilon_\perp-\epsilon_\parallel)=0.$$

The extra stiffness $e'^{\,2}_{33}/\kappa$ is about 0.3 GPa, and the ratio becomes $-0.4588$, a change of 0.6 %. The field is 0.047 MV/cm, about an eighth of a rough breakdown field of 0.4 MV/cm. Over 80 nm it drops 0.37 V, well below the gap of about 1.4 eV. If mobile or surface charge screens the field, the ratio returns towards $-0.4615$.

**Does the film stay coherent?** A misfit dislocation releases strain if the work done by the film stress exceeds its line energy. For a perfect dislocation on an inclined {111} plane, $b=0.565/\sqrt2=0.40$ nm, the angle $\beta$ to its line is $60^\circ$, and a fraction $f=0.289$ of $b$ relieves the misfit. With the line energy of isotropic dislocation theory, the critical thickness $h$ satisfies

$$M\epsilon_\parallel h\,bf=\frac{Gb^2(1-\nu\cos^2\beta)}{4\pi(1-\nu)}\Big(\ln\frac hb+1\Big).$$

The averages $G=49.2$ GPa and $\nu=0.234$ give $h$ of about 130 nm, above the chosen 80 nm; with the line energy of the anisotropic crystal the value drops to about 123 nm. A partial dislocation would gain at most $0.351\ \text{GPa}\times0.077\ \text{nm}=27$ mJ/m² per area of film cross-section (line length times film thickness), but its stacking fault, at a rough 45 mJ/m² on a plane inclined by $70.5^\circ$, costs 48 mJ/m² of the same cross-section. Within these estimates a film on an exactly oriented (111) surface remains coherent against glide on the inclined planes. A miscut changes this. The (111) planes then cut the surface, the shear stress on them is proportional to $\sin\alpha$ and the length of plane crossing the film is $h/\sin\alpha$, so the work done per line length hardly depends on $\alpha$. A $60^\circ$ dislocation with its Burgers vector in the (111) plane has $f$ of about 0.86, and the same balance gives $h$ of about 35 nm for a miscut of $2^\circ$ or $0.5^\circ$ towards $[11\bar2]$. On such a surface the 80 nm film lies above the equilibrium critical thickness and stays coherent only if these dislocations, driven by a shear stress of about 10 MPa at $2^\circ$, are slow to form or move.

**Peak width and cooling.** In the kinematic picture, film planes filling a thickness $t$ give a peak of shape $(\sin x/x)^2$, with $x=2\pi t\cos\theta\,\Delta\theta/\lambda$. It falls to half at $x=1.39$, so the full width is $1.39\lambda/(\pi t\cos\theta)=0.069^\circ$, less than half the separation of $0.168^\circ$. This shape leaves out the wafer under the buffer and the interference between film and buffer. If the waves scattered by the film and by a thick buffer are added, with a sharp interface between them, the film maximum moves about $0.006^\circ$ towards the buffer peak, and the strain read from the two maxima falls from 0.200 % to about 0.193 %. If the wafer is relaxed GaAs, its own 333 peak lies at $45.084^\circ$, only $0.053^\circ$ from the film peak. The two then overlap, and fitting the whole curve is more reliable than reading the film angle from its maximum. On cooling by 500 K, a buffer with 2.9 % indium (the misfit of 0.20 % divided by the roughly 7 % by which the InAs lattice is larger) and an expansion difference of $1.2\times10^{-6}$ per kelvin between GaAs and InAs changes $\epsilon_\parallel$ by $0.029\times1.2\times10^{-6}\times500=0.0017\,\%$. That is under 1 % of the misfit, and it alters the strain, not the ratio. The estimate assumes that the buffer sets the contraction in the plane; on a much thicker GaAs wafer the film would contract with the wafer, and the change would be smaller still.

**The model beside a real film.** The stiffnesses, lattice parameter and gap are near those of GaAs at room temperature, rounded; the third-order and piezoelectric constants are less certain. A strain of 0.20 % is modest for a semiconductor epilayer, but on a miscut wafer 80 nm exceeds the equilibrium critical thickness of about 35 nm, so coherence has to be confirmed, for instance with a reflection from inclined planes. Real (111) wafers may be cut a degree or two off axis, and real films carry fields and respond slightly nonlinearly. In this example each of these moves the ratio read from the (111) spacing by 0.002 to 0.003 towards zero; simply added, they make 0.007, or 1.5 % of $r$. The 5 % uncertainty in $C_{44}$ considered earlier would matter more, at 8 % of $r$ and 2.6 % of the strain read from the peaks. A further assumption is a fully relaxed buffer: if the buffer is itself strained, its (111) spacing no longer gives its in-plane lattice, and a reflection from inclined planes is needed as well. The numerical output lists most of the inputs and results used here.

## Calculated quantities

```
Input C11, C12, C44 (rough): 120, 54, 60 GPa
Input in-plane strain: 0.20 %
Input film thickness: 80 nm
Input lattice parameter (rough): 0.565 nm
Input x-ray wavelength (rough): 0.154 nm
K = C11 + 2 C12: 228.0 GPa
Anisotropic part A: -54.0 GPa
C13' and C33': 36.00, 156.00 GPa
C15' and C55': 12.73, 42.00 GPa
Strain ratio (111): -0.4615
Strain ratio (001): -0.9000
Normal strain (111): -0.0923 %
Biaxial modulus (111): 175.4 GPa
In-plane stress: 0.351 GPa
Sensitivity dr/dlnC44: 0.750
Relaxed 333 spacing: 0.10873 nm
Substrate and film 333 spacing: 0.10895, 0.10863 nm
Substrate Bragg angle theta: 44.9699 deg
Film Bragg angle theta: 45.1376 deg
Separation in theta: 0.1677 deg
Relative spacing difference m: -0.2917 %
Strain read with (111) ratio: 0.2000 %
Strain read with (001) ratio: 0.1538 %
Error from (001) ratio: -23.1 %
Film peak width in theta (FWHM): 0.0693 deg
Input C111, C112, C123 (rough): -620, -390, -60 GPa
Input C144, C155, C456 (rough): 10, -270, -40 GPa
Ratio with third-order elasticity: -0.4596
Input e14 (rough): -0.16 C/m2
Input relative permittivity (rough): 13
Polarization, size: 0.0540 uC/cm2
Piezoelectric field, size: 0.0468 MV/cm
Input breakdown field (rough): 0.4 MV/cm
Potential drop over film: 0.375 V
Input band gap (rough): 1.4 eV
Ratio at zero electric displacement: -0.4588
Input miscut: 2.0 deg
Ratio from (111) spacing with miscut: -0.4594
Tilt of film (111) planes with miscut: 0.0058 deg
Indium fraction of buffer (rough): 0.029
Input expansion difference (rough): 1.2 1e-6/K
Input cooling interval (rough): 500 K
Thermal change of in-plane strain: 0.0017 %
Isotropic average G: 49.2 GPa
Isotropic average Poisson ratio: 0.234
Burgers vector length: 0.3995 nm
In-plane edge fraction of Burgers vector: 0.2887
Critical thickness, perfect dislocation: 129 nm
Input stacking-fault energy (rough): 45 mJ/m2
Partial: elastic gain per film area: 27.0 mJ/m2
Partial: fault cost per film area: 47.7 mJ/m2
```
